# Why widening a bend inward stops changing its radiation loss: a program that tests the result

```python
"""
Result under test: in a bend of fixed outer radius R, widening the core inward
stops changing the fundamental-mode radiation loss once the inner wall a=R-w
lies well inside the inner caustic r_c = Re(nu)/(n1 k). The remaining influence
of the wall falls essentially as exp(-2S), with
S = integral from a to r_c of sqrt(nu^2/r^2 - n1^2 k^2) dr.
Symbols: psi(r) exp(i nu phi) is the field normal to the chip plane, nu the
complex angular order, k the vacuum wavenumber, n1/n2 core/cladding index,
L = (R/(2 n1^2 k^2))^(1/3) the Airy length. Lengths are in micrometres.
"""
import numpy as np
from scipy.constants import pi
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import airy, jv, yv, jvp, yvp, hankel1
from scipy.linalg import block_diag
import scipy.sparse as sp
from scipy.sparse.linalg import eigs

wavelength = 1.55
k = 2 * pi / wavelength
film_index, clad_index, thickness = 2.00, 1.444, 0.400
R = 25.0
DB_90 = 10 * np.log10(np.e) * pi      # dB per 90 degrees for unit Im(nu)


def slab(core, clad, d, ratio=1.0):
    """Fundamental symmetric slab: effective index and transverse wavenumber.
    ratio = (core/clad)^2 for TM, 1 for a field with continuous slope."""
    top = k * np.sqrt(core**2 - clad**2)

    def match(h):
        g = np.sqrt(max(top**2 - h**2, 0.0))
        return h * np.sin(h * d / 2) - ratio * g * np.cos(h * d / 2)
    h = brentq(match, 1e-9, min(pi / d, top), xtol=1e-13)
    return np.sqrt(core**2 - (h / k)**2), h


def film_tm_index(core, clad):
    return slab(core, clad, thickness, (core / clad)**2)[0]


def chebyshev(N):
    """Ascending nodes, differentiation matrix, quadrature weights."""
    j = np.arange(N + 1)
    x = -np.cos(pi * j / N)
    c = np.ones(N + 1)
    c[0] = c[-1] = 2
    c = c * (-1.0)**j
    D = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(N + 1))
    D -= np.diag(D.sum(axis=1))
    moments = np.zeros(N + 1)
    moments[::2] = 2 / (1.0 - j[::2]**2)
    weights = np.linalg.solve(np.polynomial.chebyshev.chebvander(x, N).T,
                              moments)
    return x, D, weights


def bend_mode(width, radius, n1, n2, disc=False, orders=(44, 28, 72),
              angle=0.6):
    """Complex order from the wave equation in t=ln(r/radius); the outer
    contour is rotated so that an outgoing wave decays along it.
    disc=True fills the region inside the inner wall with core material."""
    ta = np.log(1 - width / radius)
    ends = [(ta - 0.4, ta), (ta, 0.0), (0.0, 0.5 * np.exp(1j * angle))]
    index = [n1 if disc else n2, n1, n2]
    blocks, slopes, radii, weights = [], [], [], []
    for (lo, hi), n, N in zip(ends, index, orders):
        x, D, w = chebyshev(N)
        half = (hi - lo) / 2
        r = radius * np.exp(lo + half * (x + 1))
        D = D / half
        blocks.append(D @ D + np.diag((n * k * r)**2))
        slopes.append(D)
        radii.append(r)
        weights.append(w * half)
    A = block_diag(*blocks).astype(complex)
    start = np.concatenate(([0], np.cumsum([N + 1 for N in orders])))
    B = np.eye(start[-1], dtype=complex)
    for row in (0, start[-1] - 1):
        A[row] = 0
        A[row, row] = 1
        B[row] = 0
    for i in (0, 1):
        s0, s1, s2 = start[i], start[i + 1], start[i + 2]
        A[s1 - 1] = 0
        A[s1] = 0
        B[s1 - 1] = 0
        B[s1] = 0
        A[s1 - 1, s1 - 1], A[s1 - 1, s1] = 1, -1
        A[s1, s0:s1] = slopes[i][-1]
        A[s1, s1:s2] = -slopes[i + 1][0]
    shift = (0.965 * n1 * k * radius)**2 + 0.37j
    mu, vec = np.linalg.eig(np.linalg.solve(A - shift * B, B))
    good = np.abs(mu) > 1e-9
    lam = shift + 1 / mu[good]
    vec = vec[:, good]
    order = np.sqrt(lam)
    ok = ((np.abs(order.imag) < 2) & (order.real < n1 * k * radius)
          & (order.real > 0.97 * n2 * k * radius))
    assert ok.any()
    pick = np.argmax(np.where(ok, order.real, -np.inf))
    value, v = lam[pick], vec[:, pick]
    near = value * (1 + 1e-6)
    for _ in range(3):                  # inverse iteration sharpens the root
        v = v / np.linalg.norm(v)
        y = np.linalg.solve(A - near * B, B @ v)
        value = near + 1 / np.vdot(v, y)
        v = y
    v = v / v[start[2] - 1]             # unit field at the outer wall
    psi = [v[start[i]:start[i + 1]] for i in range(3)]
    return dict(nu=np.sqrt(value), psi=psi, r=radii, w=weights, n=index)


def loss(mode):
    return DB_90 * mode["nu"].imag


def integral(mode, values):
    return sum(np.sum(w * f) for w, f in zip(mode["w"], values))


def real_ring(width, radius, n1, n2):
    """Real-order Bessel quasi-mode: order, radii and field."""
    a = radius - width

    def coefficients(nu):
        D = n2 * jvp(nu, n2 * k * a) / jv(nu, n2 * k * a)
        x = n1 * k * a
        return (n1 * yvp(nu, x) - D * yv(nu, x),
                -n1 * jvp(nu, x) + D * jv(nu, x))

    def mismatch(nu):
        p, q = coefficients(nu)
        x, z = n1 * k * radius, n2 * k * radius
        field = p * jv(nu, x) + q * yv(nu, x)
        slope = n1 * (p * jvp(nu, x) + q * yvp(nu, x))
        return slope - n2 * yvp(nu, z) / yv(nu, z) * field
    scan = np.linspace(n1 * k * radius * 0.9999, n2 * k * radius * 1.002, 80)
    f = [mismatch(nu) for nu in scan]
    i = next(i for i in range(79) if f[i] * f[i + 1] < 0)
    nu = brentq(mismatch, scan[i + 1], scan[i], xtol=1e-11)
    p, q = coefficients(nu)
    inner = np.linspace(a - 2.5, a, 1501)
    core = np.linspace(a, radius, 1501)
    outer = np.linspace(radius, nu / (n2 * k), 1501)
    fc = p * jv(nu, n1 * k * core) + q * yv(nu, n1 * k * core)
    fi = jv(nu, n2 * k * inner)
    fi = fi / fi[-1] * fc[0] / fc[-1]
    fo = np.abs(hankel1(nu, n2 * k * outer))
    r = np.concatenate((inner, core, outer))
    return nu, r, np.concatenate((fi, fc / fc[-1], fo / fo[0]))


def disc_depth(radius, n1, n2):
    """Caustic depth R-r_c with no inner wall, from Bessel matching."""
    L = (radius / (2 * n1**2 * k**2))**(1 / 3)

    def mismatch(s):
        nu = n1 * k * (radius - s * L)
        x, z = n1 * k * radius, n2 * k * radius
        return (n1 * jvp(nu, x)
                - n2 * jv(nu, x) * yvp(nu, z) / yv(nu, z))
    return L * brentq(mismatch, 0.05, 2.6)


def airy_depth(radius, n1, n2):
    L = (radius / (2 * n1**2 * k**2))**(1 / 3)
    V2 = k**2 * (n1**2 - n2**2) * L**2

    def mismatch(s):
        ai, dai = airy(-s)[:2]
        return dai - np.sqrt(max(V2 - s, 0)) * ai
    s = brentq(mismatch, 0, min(2.338, V2))
    return s * L, L, s, V2


def barrier(a, nu, n1):
    ratio = nu / (n1 * k * a)
    return nu * (np.arccosh(ratio) - np.sqrt(1 - 1 / ratio**2))


def cross_section_index(h, width):
    """Semivectorial quasi-TM index of the straight guide (quarter domain)."""
    nx = int(round((width / 2 + 2.0) / h))
    nz = int(round((thickness / 2 + 1.5) / h))
    x, z = (np.arange(nx) + 0.5) * h, (np.arange(nz) + 0.5) * h

    def vertical(eps):
        c = np.append(2 / (eps[:-1] + eps[1:]), 1 / eps[-1])
        diagonal = -c - np.append(0, c[:-1])
        G = sp.diags([c[:-1], diagonal, c[:-1]], [-1, 0, 1]) / h**2
        return G @ sp.diags(eps) + k**2 * sp.diags(eps)
    side = np.full(nz, clad_index**2)
    middle = np.where(z < thickness / 2, film_index**2, clad_index**2)
    main = np.full(nx, -2.0)
    main[0] = -1
    Dxx = sp.diags([np.ones(nx - 1), main, np.ones(nx - 1)],
                   [-1, 0, 1]) / h**2
    inside = (x < width / 2).astype(float)
    A = (sp.kron(Dxx, sp.identity(nz))
         + sp.kron(sp.diags(inside), vertical(middle))
         + sp.kron(sp.diags(1 - inside), vertical(side))).tocsc()
    start = np.ones(nx * nz)
    value = eigs(A, k=1, sigma=(k * n1)**2, v0=start,
                 return_eigenvectors=False)[0]
    return np.sqrt(value.real) / k


def junction_loss(width):
    """Fundamental-to-fundamental coupling loss, in dB per junction, to a
    centred straight guide of the same width, estimated from an unweighted
    field overlap. Power that enters other bend modes is not followed."""
    _, r, bent = real_ring(width, R, n1, n2)
    n_eff, h = slab(n1, n2, width)
    g = k * np.sqrt(n_eff**2 - n2**2)
    y = np.abs(r - (R - width / 2))
    straight = np.where(y < width / 2, np.cos(h * y),
                        np.cos(h * width / 2) * np.exp(-g * (y - width / 2)))
    overlap = (trapezoid(bent * straight, r)**2
               / trapezoid(bent**2, r) / trapezoid(straight**2, r))
    return -10 * np.log10(overlap)


n1, n2 = film_tm_index(film_index, clad_index), clad_index

# Reference without an inner wall, and numerical convergence.
disc = bend_mode(3.0, R, n1, n2, disc=True)
loss_disc = loss(disc)
nu_disc = disc["nu"].real
r_c = nu_disc / (n1 * k)
depth = R - r_c
finer = bend_mode(3.0, R, n1, n2, disc=True, orders=(54, 36, 88), angle=0.5)
numerical_shift = abs(loss(finer) / loss_disc - 1)
assert numerical_shift < 1e-4

# Caustic location: spectral solution, Bessel matching, Airy estimate.
depth_airy, L, s_root, V2 = airy_depth(R, n1, n2)
assert abs(disc_depth(R, n1, n2) / depth - 1) < 2e-3
airy_error = depth_airy / depth - 1
big_R = 250.0
airy_error_big = airy_depth(big_R, n1, n2)[0] / disc_depth(big_R, n1, n2) - 1
assert abs(airy_error) < 0.06 and abs(airy_error_big) < 0.015

# Flux formula with real-order Bessel fields against complex-order solution.
flux_results = []
for width in (2.0, 3.0):
    nu, r, field = real_ring(width, R, n1, n2)
    im_nu = 1 / (pi * nu * abs(hankel1(nu, n2 * k * R))**2
                 * trapezoid(field**2 / r, r))
    full = bend_mode(width, R, n1, n2)
    flux_results.append((width, DB_90 * im_nu, loss(full)))
    assert abs(nu - full["nu"].real) < 0.02
    assert abs(im_nu / full["nu"].imag - 1) < 0.02

# Force balance and the exact shift caused by the inner wall.
for width in (1.2, 1.6, 2.2):
    guide = bend_mode(width, R, n1, n2)
    filled = bend_mode(width, R, n1, n2, disc=True)
    push = 2 * integral(guide, [n**2 * r**2 * p**2 for n, r, p in
                                zip(guide["n"], guide["r"], guide["psi"])])
    a = R - width
    walls = (n1**2 - n2**2) * (R**2 - a**2 * guide["psi"][1][0]**2)
    assert abs(push / walls - 1) < 1e-5
    product = [p * q for p, q in zip(guide["psi"], filled["psi"])]
    tail = np.sum(guide["w"][0] * guide["r"][0]**2 * product[0])
    predicted = -k**2 * (n1**2 - n2**2) * tail / integral(guide, product)
    actual = guide["nu"]**2 - filled["nu"]**2
    assert abs(predicted / actual - 1) < 1e-4

# Exponential law for the excess loss, at two bend radii.
decay_slopes = []
for radius in (R, 35.0):
    reference = bend_mode(3.0, radius, n1, n2, disc=True)
    order = reference["nu"].real
    scale = (radius / (2 * n1**2 * k**2))**(1 / 3)
    exponents, logs = [], []
    for beyond in (1.0, 1.5, 2.0, 2.5, 3.0):
        a = order / (n1 * k) - beyond * scale
        S = barrier(a, order, n1)
        direct = quad(lambda r: np.sqrt(max(order**2 / r**2 - (n1 * k)**2, 0)),
                      a, order / (n1 * k))[0]
        assert abs(S / direct - 1) < 1e-5
        excess = loss(bend_mode(radius - a, radius, n1, n2)) / loss(reference) - 1
        assert excess > 0
        exponents.append(2 * S)
        logs.append(-np.log(excess))
    decay_slopes.append(np.polyfit(exponents, logs, 1)[0])
    assert abs(decay_slopes[-1] - 1) < 0.15

# Table of the approach to the floor.
table = []
for width in (0.8, 1.0, depth, 1.4, 1.7, 2.0, 2.5, 3.0):
    m = bend_mode(width, R, n1, n2)
    inner = abs(m["psi"][1][0])**2
    wall = (1 / integral(m, [p**2 for p in m["psi"]])).real
    table.append((width, m["nu"].real / (k * R), loss(m),
                  100 * (loss(m) / loss_disc - 1), inner, wall))
table.sort()
assert all(p[2] > q[2] for p, q in zip(table, table[1:]))
assert all(p[5] > q[5] for p, q in zip(table, table[1:]))
wall_disc = (1 / integral(disc, [p**2 for p in disc["psi"]])).real
width_1pc = brentq(lambda w: loss(bend_mode(w, R, n1, n2)) / loss_disc - 1.01,
                   depth + 0.5 * L, depth + 4 * L, xtol=1e-4)

# Effects left out of the two-dimensional model.
test_width = 2.5
coarse = cross_section_index(0.025, test_width)
fine = cross_section_index(0.0125, test_width)
section = fine + (fine - coarse) / 3
planar = slab(n1, n2, test_width)[0]
index_error = section - planar
assert abs(fine - coarse) < 0.003
corrected = bend_mode(3.0, R, n1 + index_error, n2, disc=True)
corrected_depth = R - corrected["nu"].real / ((n1 + index_error) * k)
heating, film_slope, clad_slope = 60.0, 2.5e-5, 1.0e-5
hot_clad = clad_index + heating * clad_slope
hot_core = film_tm_index(film_index + heating * film_slope, hot_clad)
hot = bend_mode(3.0, R, hot_core, hot_clad, disc=True)
propagation = 1.0                       # assumed rough value, dB/cm
arc = pi * R / 2

print(f"vacuum wavelength: {wavelength*1000:.0f} nm; k = {k:.4f} rad/um")
print(f"film index {film_index:.3f}, cladding index {clad_index:.3f}, "
      f"thickness {thickness*1000:.0f} nm")
print(f"outer radius: {R:.1f} um; core slab index n1 = {n1:.4f}")
print(f"disc order: Re nu = {nu_disc:.3f}, Im nu = {disc['nu'].imag:.3e}")
print(f"inner caustic radius: {r_c:.3f} um; depth: {depth:.3f} um")
print(f"outer radiation caustic radius: {nu_disc/(n2*k):.3f} um")
print(f"Airy length L: {L:.4f} um; V^2 = {V2:.3f}; s = {s_root:.4f}")
print(f"Airy caustic depth: {depth_airy:.3f} um; error {100*airy_error:.2f} %")
print(f"Airy depth error at R = {big_R:.0f} um: {100*airy_error_big:.2f} %")
print(f"disc loss floor: {loss_disc:.5f} dB per 90 deg")
print(f"relative numerical shift of floor: {numerical_shift:.1e}")
print("wall intensity = psi(R)^2 / integral psi^2 dt (dimensionless)")
print("width um | nu/(kR) | dB/90deg | excess % | inner/outer | wall intensity")
for row in table:
    print("{:8.3f} | {:.5f} | {:.5f} | {:8.3f} | {:.3e} | {:.3f}".format(*row))
print(f"disc wall intensity: {wall_disc:.3f}; 2 n1^2/(n1^2-n2^2) = "
      f"{2*n1**2/(n1**2-n2**2):.3f}")
print(f"width for 1 % excess loss: {width_1pc:.3f} um")
print(f"that width beyond caustic: {(width_1pc-depth)/L:.2f} L")
print(f"2S at that width: {2*barrier(R-width_1pc, nu_disc, n1):.3f}")
for width, approximate, full in flux_results:
    print(f"w = {width:.1f} um: flux formula {approximate:.5f}, "
          f"full {full:.5f} dB per 90 deg")
print(f"slope of -ln(excess) against 2S: {decay_slopes[0]:.3f} at R = {R:.0f} um,"
      f" {decay_slopes[1]:.3f} at R = 35 um")
print(f"straight index at w = {test_width:.1f} um: planar {planar:.4f}, "
      f"cross-section {section:.4f}")
print(f"cross-section mesh shift (25 to 12.5 nm): {fine-coarse:.5f}")
print(f"floor with n1 shifted by {index_error:.4f}: {loss(corrected):.5f} "
      f"dB per 90 deg; caustic depth {corrected_depth:.3f} um")
print(f"assumed index slopes: film {film_slope:.1e}, "
      f"cladding {clad_slope:.1e} per K")
print(f"floor after {heating:.0f} K rise: {loss(hot):.5f} dB per 90 deg")
print(f"assumed propagation loss {propagation:.1f} dB/cm over {arc:.1f} um: "
      f"{propagation*arc*1e-4:.5f} dB")
for width in (1.0, 1.4, 2.5):
    print(f"fundamental-mode overlap estimate at w = {width:.1f} um: "
          f"{junction_loss(width):.3f} dB per junction")
print("no test failed")
```

It prints:

```
vacuum wavelength: 1550 nm; k = 4.0537 rad/um
film index 2.000, cladding index 1.444, thickness 400 nm
outer radius: 25.0 um; core slab index n1 = 1.6439
disc order: Re nu = 158.705, Im nu = 1.755e-03
inner caustic radius: 23.816 um; depth: 1.184 um
outer radiation caustic radius: 27.113 um
Airy length L: 0.6554 um; V^2 = 4.356; s = 1.8227
Airy caustic depth: 1.195 um; error 0.90 %
Airy depth error at R = 250 um: 0.03 %
disc loss floor: 0.02395 dB per 90 deg
relative numerical shift of floor: 7.8e-11
wall intensity = psi(R)^2 / integral psi^2 dt (dimensionless)
width um | nu/(kR) | dB/90deg | excess % | inner/outer | wall intensity
   0.800 | 1.53749 | 0.38873 | 1523.233 | 5.561e-01 | 16.779
   1.000 | 1.54919 | 0.14182 |  492.189 | 4.405e-01 | 13.682
   1.184 | 1.55603 | 0.07363 |  207.473 | 3.322e-01 | 11.688
   1.400 | 1.56087 | 0.04440 |   85.406 | 2.179e-01 | 10.150
   1.700 | 1.56418 | 0.03043 |   27.084 | 1.023e-01 | 8.974
   2.000 | 1.56546 | 0.02594 |    8.313 | 3.907e-02 | 8.448
   2.500 | 1.56598 | 0.02416 |    0.887 | 5.029e-03 | 8.195
   3.000 | 1.56603 | 0.02396 |    0.062 | 3.919e-04 | 8.163
disc wall intensity: 8.160; 2 n1^2/(n1^2-n2^2) = 8.757
width for 1 % excess loss: 2.475 um
that width beyond caustic: 1.97 L
2S at that width: 3.875
w = 2.0 um: flux formula 0.02593, full 0.02594 dB per 90 deg
w = 3.0 um: flux formula 0.02395, full 0.02396 dB per 90 deg
slope of -ln(excess) against 2S: 1.068 at R = 25 um, 1.067 at R = 35 um
straight index at w = 2.5 um: planar 1.6252, cross-section 1.6243
cross-section mesh shift (25 to 12.5 nm): -0.00042
floor with n1 shifted by -0.0009: 0.02559 dB per 90 deg; caustic depth 1.183 um
assumed index slopes: film 2.5e-05, cladding 1.0e-05 per K
floor after 60 K rise: 0.02297 dB per 90 deg
assumed propagation loss 1.0 dB/cm over 39.3 um: 0.00393 dB
fundamental-mode overlap estimate at w = 1.0 um: 0.150 dB per junction
fundamental-mode overlap estimate at w = 1.4 um: 0.248 dB per junction
fundamental-mode overlap estimate at w = 2.5 um: 1.458 dB per junction
no test failed
```
